\section*{Question: Can the open be entered as $\Gamma=1$ when a MOS varactor is measured at 20 GHz?}

I want to extract the series resistance and the capacitance of a MOS varactor from a one-port reflection measurement at $f=20$ GHz, with reference impedance $Z_0=50\,\Omega$. To have a case with a known answer, I set up a model. The varactor, at fixed bias, is an assumed resistance $R=2\,\Omega$ in series with an assumed capacitance $C=150$ fF. The reflectometer turns the reflection coefficient $\Gamma$ at its reference plane into the reading
\begin{equation}
\Gamma_m=e_{00}+\frac{t\,\Gamma}{1-e_{11}\Gamma},\qquad t=e_{10}e_{01},
\label{eq:model}
\end{equation}
with an assumed directivity $e_{00}=0.05+0.03\,j$, an assumed source match $e_{11}=0.1-0.08\,j$ and an assumed reflection tracking $t=0.6-0.5\,j$.

My three standards are an ideal short, an ideal matched load, and an open whose fringing field is represented by an assumed lossless capacitance $C_o=10$ fF. The model gives these four readings:

\begin{center}
\begin{tabular}{lcrr}
connected & reading & real part & imaginary part\\
\hline
short & $M_S$ & $-0.52547$ & $0.44269$\\
open & $M_O$ & $0.56634$ & $-0.64920$\\
load & $M_L$ & $0.05000$ & $0.03000$\\
varactor & $M_D$ & $-0.41549$ & $-0.49166$
\end{tabular}
\end{center}

The open dissipates nothing, so it reflects all the incident power. Can I therefore enter it as $\Gamma=1$ when I solve for the error terms? If not, how would I notice the mistake without knowing the answer, what is the correct solution, and how far off would the resistance, the capacitance and the quality factor be?

\section*{Answer}

No. Entering the open as $\Gamma=1$ turns your passive varactor into a device with a negative resistance.

\subsection*{Premises and conventions}

The time dependence is $e^{j\omega t}$, with $j^2=-1$ and $\omega=2\pi f$, and $Z_0$ is real. An admittance $Y$ is normalised as $y=Z_0Y=g+jb$, so a capacitor has $b>0$. Reflection coefficient and admittance are related by
\begin{equation}
\Gamma=\frac{1-y}{1+y},\qquad y=\frac{1-\Gamma}{1+\Gamma}.
\label{eq:gy}
\end{equation}
Equating $Z_0/y$ to $R+1/(j\omega C)$ gives the series elements and the quality factor:
\begin{equation}
R=\frac{Z_0\,g}{g^2+b^2},\qquad C=\frac{g^2+b^2}{\omega Z_0\,b},\qquad Q=\frac{1}{\omega RC}=\frac{b}{g}.
\label{eq:rcq}
\end{equation}

The reflectometer is linear and free of noise, its error terms are the same for all four readings, and $t\neq0$ and $|e_{11}|<1$. A single mode crosses the reference plane, which lies at the terminals of the varactor. Each standard is connected at this plane in place of the varactor, so $C_o$ belongs to the open and is absent when the varactor is connected. The varactor is treated as a linear small-signal element.

All numbers below are results of your model, obtained from the unrounded readings. A prime marks a quantity that comes from the wrong calibration.

\subsection*{A wrong attempt}

\textbf{This attempt is wrong: one of its lines is false, and so is its result.}

\emph{Step 1.} Write $u=\Gamma_m-e_{00}$. Equation~\eqref{eq:model} becomes $u(1-e_{11}\Gamma)=t\Gamma$, which for $\Gamma\neq0$ can be arranged in two ways:
\begin{equation}
t+e_{11}u=\frac{u}{\Gamma},\qquad \Gamma=\frac{u}{t+e_{11}u}.
\label{eq:u}
\end{equation}

\emph{Step 2.} The short has no voltage across it, the load reflects nothing, and the open is taken to carry no current. The standards are therefore entered as
\begin{equation}
\Gamma_S=-1,\qquad \Gamma_L=0,\qquad \Gamma_O=1\qquad\text{(wrong attempt)}.
\label{eq:fault}
\end{equation}

\emph{Step 3.} The load gives $e_{00}=M_L$. With $u_S=M_S-M_L$ and $u_O=M_O-M_L$, the first form of Eq.~\eqref{eq:u} gives $t'+e_{11}'u_S=-u_S$ for the short and $t'+e_{11}'u_O=u_O$ for the open. Subtracting one from the other and substituting back,
\begin{equation}
e_{11}'=\frac{u_O+u_S}{u_O-u_S},\qquad t'=-\frac{2u_Ou_S}{u_O-u_S}.
\label{eq:wrongterms}
\end{equation}
The readings give $e_{11}'=0.0950-0.1491\,j$ and $t'=0.5686-0.5377\,j$.

\emph{Step 4.} For the varactor $u=M_D-M_L$, and the second form of Eq.~\eqref{eq:u} gives $\Gamma'=0.1331-1.0137\,j$. By Eq.~\eqref{eq:gy} this is $y'=-0.0196+0.8771\,j$, and Eq.~\eqref{eq:rcq} yields
\begin{equation}
R'=-1.28\,\Omega,\qquad C'=139.7\ \text{fF},\qquad Q'=-44.7\qquad\text{(wrong)}.
\label{eq:wrong}
\end{equation}

\subsection*{The symptom}

For real $Z_0$, the fraction of the incident power that a one-port absorbs is $1-|\Gamma|^2$. From Eq.~\eqref{eq:gy},
\begin{equation}
1-|\Gamma|^2=\frac{|1+y|^2-|1-y|^2}{|1+y|^2}=\frac{4g}{|1+y|^2}.
\label{eq:passive}
\end{equation}
A passive device absorbs a non-negative power, so it has $g\geq0$, $R\geq0$ and $|\Gamma|\leq1$. The attempt gives $|\Gamma'|=1.0224$: the varactor would return 4.5\,\% more power than it receives. The negative $R'$ and the negative $Q'$ express the same violation. This test uses the passivity of the device and needs no knowledge of $R$ or $C$.

Correcting the readings of the three standards does not reveal the mistake. Equation~\eqref{eq:wrongterms} was obtained by demanding that $M_S$, $M_L$ and $M_O$ be mapped to $-1$, $0$ and $1$. Feeding them back returns these three values whatever the true reflection of the open is.

\subsection*{The faulty line}

The premises exclude noise and drift, and Steps 1, 3 and 4 are algebra. The false statement is $\Gamma_O=1$ in Eq.~\eqref{eq:fault}. The open carries no conduction current, but a voltage $V$ across it drives the displacement current $j\omega C_oV$ through its fringing field. Its normalised admittance is therefore $y_O=jx$, and the line must read
\begin{equation}
\Gamma_O=\frac{1-jx}{1+jx}=\exp(-2j\arctan x),\qquad x=\omega C_oZ_0.
\label{eq:open}
\end{equation}
Your power argument establishes $|\Gamma_O|=1$ and leaves the phase undetermined. At 20 GHz the model has $x=0.0628$, so the phase of $\Gamma_O$ is $-7.19$ degrees, and the entered value lies at a distance $|\Gamma_O-1|=0.125$ from the true one.

\subsection*{The mended derivation}

\emph{The error model.} Let $a_0$ be the wave that the instrument records as incident and $b_0$ the wave that it records as reflected. Let $b_1$ be the wave that travels towards the device at the reference plane and $a_1$ the wave that comes back. Linearity means that four constants connect them:
\begin{equation}
b_0=e_{00}a_0+e_{01}a_1,\qquad b_1=e_{10}a_0+e_{11}a_1.
\label{eq:waves}
\end{equation}
The device imposes $a_1=\Gamma b_1$. The second relation then gives $b_1=e_{10}a_0/(1-e_{11}\Gamma)$, whose denominator cannot vanish for $|\Gamma|\leq1$ and $|e_{11}|<1$. Inserting this in the first relation and forming $\Gamma_m=b_0/a_0$ gives Eq.~\eqref{eq:model}. The constants $e_{10}$ and $e_{01}$ enter through their product, so three complex numbers have to be found.

\emph{Three linear equations.} Define $\Delta=e_{00}e_{11}-t$. Multiplying Eq.~\eqref{eq:model} by $1-e_{11}\Gamma$ gives
\begin{equation}
e_{00}+\Gamma\,\Gamma_m\,e_{11}-\Gamma\,\Delta=\Gamma_m,
\label{eq:linear}
\end{equation}
which is linear in $e_{00}$, $e_{11}$ and $\Delta$. Three passive standards with known reflections $\Gamma_1,\Gamma_2,\Gamma_3$ and readings $M_1,M_2,M_3$ supply the system
\begin{equation}
\begin{pmatrix}1&\Gamma_1M_1&-\Gamma_1\\ 1&\Gamma_2M_2&-\Gamma_2\\ 1&\Gamma_3M_3&-\Gamma_3\end{pmatrix}
\begin{pmatrix}e_{00}\\ e_{11}\\ \Delta\end{pmatrix}
=\begin{pmatrix}M_1\\ M_2\\ M_3\end{pmatrix}.
\label{eq:system}
\end{equation}
To find its determinant $D$, insert Eq.~\eqref{eq:model} for each $M_i$, add $e_{00}$ times the third column to the second, and multiply row $i$ by $1-e_{11}\Gamma_i$. Two further column additions reduce the rows to $(1,\;t\Gamma_i^2,\;-\Gamma_i)$, whose determinant is $t$ times a Vandermonde determinant. Dividing by the row factors,
\begin{equation}
D=\frac{t\,(\Gamma_2-\Gamma_1)(\Gamma_3-\Gamma_1)(\Gamma_3-\Gamma_2)}{(1-e_{11}\Gamma_1)(1-e_{11}\Gamma_2)(1-e_{11}\Gamma_3)}.
\label{eq:det}
\end{equation}
The solution is therefore unique when the three standards are distinct. None of them has to be ideal, but each has to be entered with its true value. With $t=e_{00}e_{11}-\Delta$, solving Eq.~\eqref{eq:model} for $\Gamma$ corrects any further reading:
\begin{equation}
\boxed{\;\Gamma=\frac{\Gamma_m-e_{00}}{e_{10}e_{01}+e_{11}(\Gamma_m-e_{00})}\;}
\label{eq:correct}
\end{equation}

\emph{Short, load and capacitive open.} The load row of Eq.~\eqref{eq:system} gives $e_{00}=M_L$, as before. The other two rows become $t+e_{11}u_S=-u_S$ and $t+e_{11}u_O=u_O/\Gamma_O$, with the solution
\begin{equation}
e_{11}=\frac{u_O/\Gamma_O+u_S}{u_O-u_S},\qquad t=-u_S(1+e_{11})=-\frac{u_Ou_S\,(1+1/\Gamma_O)}{u_O-u_S}.
\label{eq:rightterms}
\end{equation}
With $\Gamma_O$ from Eq.~\eqref{eq:open}, the readings give $e_{11}=0.1000-0.0800\,j$ and $t=0.6000-0.5000\,j$, the values you assumed. Equation~\eqref{eq:correct} then gives $\Gamma=0.0577-0.9613\,j$ for the varactor. Its magnitude is $0.9631$, below one as passivity requires. The admittance is $y=0.0355+0.9411\,j$, and
\begin{equation}
R=2.00\,\Omega,\qquad C=150.0\ \text{fF},\qquad Q=26.5.
\label{eq:right}
\end{equation}
The mended calibration recovers the model varactor.

\subsection*{The size of the error}

\emph{The map from the true to the wrong admittance.} Both calibrations have the same $e_{00}$, hence the same $u$ and $u_S$, and both satisfy the equation of the short, $t=-u_S(1+e_{11})$. Equations~\eqref{eq:gy} and \eqref{eq:u} give
\begin{equation}
1-y=\frac{2\Gamma}{1+\Gamma}=\frac{2u}{t+(1+e_{11})u}=\frac{2u}{(1+e_{11})(u-u_S)},
\label{eq:oneminus}
\end{equation}
and the same relation holds between $y'$ and $e_{11}'$. From Eqs.~\eqref{eq:wrongterms}, \eqref{eq:rightterms} and \eqref{eq:open},
\begin{equation}
\frac{1+e_{11}'}{1+e_{11}}=\frac{t'}{t}=\frac{2}{1+1/\Gamma_O}=1-jx.
\label{eq:ratio}
\end{equation}
Hence $1-y'=(1-y)/(1-jx)$, or
\begin{equation}
y'=\frac{y-jx}{1-jx},\qquad \Gamma'=\frac{\Gamma}{1-jx(1+\Gamma)}.
\label{eq:map}
\end{equation}
No expansion in $x$ has been made. The error terms have cancelled, so a reflectometer with a smaller directivity or source-match term makes the same mistake. The error in $\Gamma$ vanishes at the load and at the short, and for your varactor it is $|\Gamma'-\Gamma|=0.092$.

\emph{Why a lossless open changes the loss.} The numerator of $y'$ subtracts the susceptance of the open from that of the device. The denominator shrinks the result by the factor $1/\sqrt{1+x^2}$ and turns it anticlockwise through the angle $\arctan x$, which mixes susceptance into conductance. The real and imaginary parts are
\begin{equation}
g'=\frac{g-x(b-x)}{1+x^2},\qquad b'=\frac{b-x+gx}{1+x^2}.
\label{eq:parts}
\end{equation}
Define the loss angle $\delta=\arctan(g/b)$, so that $Q=1/\tan\delta$. For a passive device with $b>x$, the subtraction and the rotation give
\begin{equation}
\delta'=\arctan\frac{g}{b-x}-\arctan x.
\label{eq:angle}
\end{equation}
Your varactor has $\delta=2.16$ degrees. The subtraction raises this to $2.31$ degrees, and the rotation takes away $3.60$ degrees, leaving $\delta'=-1.28$ degrees. The rotation exceeds the raised angle $\arctan[g/(b-x)]$, and so the sign of the loss is reversed.

\emph{Errors in the series elements.} Inserting Eq.~\eqref{eq:parts} in Eq.~\eqref{eq:rcq},
\begin{equation}
R'=Z_0\,\frac{g-x(b-x)}{g^2+(b-x)^2},\qquad C'=\frac{g^2+(b-x)^2}{\omega Z_0\,(b-x+gx)}.
\label{eq:primed}
\end{equation}
These reproduce Eq.~\eqref{eq:wrong}. The capacitance is too low by $10.3$ fF, or 6.9\,\%. The resistance is too low by $3.28\,\Omega$, which is 1.64 times the resistance itself.

The dependence on the parameters follows from the normalised impedance $z=1/y=r-js$, with $r=R/Z_0$ and $s=1/(\omega CZ_0)$. Equation~\eqref{eq:map} gives
\begin{equation}
z'-z=\frac{jx\,z(z-1)}{1-jxz}.
\label{eq:dz}
\end{equation}
To first order in $x$ the denominator is replaced by one, which requires $|xz|\ll1$; here $|xz|=0.067$. The real and imaginary parts are then $r'-r=-xs(1-2r)$ and $s'-s=x[s^2+r(1-r)]$. Using $xs=C_o/C$ and, to the same order, $(C'-C)/C=-(s'-s)/s$,
\begin{equation}
R'-R\simeq-\frac{C_o}{C}\,(Z_0-2R),\qquad C'-C\simeq-C_o\left[1+(\omega C)^2R\,(Z_0-R)\right].
\label{eq:first}
\end{equation}
These estimates are $-3.07\,\Omega$ and $-10.3$ fF, against $-3.28\,\Omega$ and $-10.3$ fF from Eq.~\eqref{eq:primed}. For $R\ll Z_0$ the resistance error is the fraction $C_o/C$ of $Z_0$, so a small ratio $C_o/C$ does not ensure a small relative error in $R$. The first-order resistance error contains no $\omega$: with frequency-independent $R$, $C$ and $C_o$, lowering the frequency does not remove it. By Eq.~\eqref{eq:first}, keeping the error in your $R$ below 10\,\% while entering $\Gamma_O=1$ would require an open with $C_o$ below about $0.65$ fF.

\emph{When the symptom is absent.} By Eqs.~\eqref{eq:passive} and \eqref{eq:parts}, the wrong result violates passivity if and only if
\begin{equation}
g<x(b-x).
\label{eq:criterion}
\end{equation}
For $b^2>4g$ this holds when $x$ lies between the roots $x_\pm=\tfrac12\left(b\pm\sqrt{b^2-4g}\right)$. For your varactor the roots correspond to $C_o=6.26$ fF and $C_o=144$ fF. Below the first value $Q'$ is positive, and it grows without bound as $C_o$ approaches that value.

The table applies the same wrong calibration to three model devices. Device A is your varactor. Device B represents a second bias point, with an assumed capacitance of 60 fF and the same resistance. Device C has the capacitance of A and an assumed resistance of $6\,\Omega$.

\begin{center}
\begin{tabular}{lrrrrrrr}
device & $R$ ($\Omega$) & $R'$ ($\Omega$) & $C$ (fF) & $C'$ (fF) & $Q$ & $Q'$ & $|\Gamma'|$\\
\hline
A & $2.00$ & $-1.28$ & $150.0$ & $139.7$ & $26.5$ & $-44.7$ & $1.022$\\
B & $2.00$ & $-7.12$ & $60.0$ & $49.9$ & $66.3$ & $-22.4$ & $1.026$\\
C & $6.00$ & $3.32$ & $150.0$ & $139.1$ & $8.8$ & $17.2$ & $0.944$
\end{tabular}
\end{center}

Devices A and B each lose about $C_o$ of capacitance, so the tuning ratio between the two bias points comes out as $2.80$ instead of $2.50$. Device C passes the passivity test, although its quality factor is too high by a factor of $1.95$. A result with $|\Gamma'|\leq1$ therefore does not establish that the calibration is right.

A lossless capacitor used as a fourth standard does expose the mistake. For $g=0$ and $b\neq x$, Eq.~\eqref{eq:parts} gives $g'/b'=-x$, independent of its capacitance. With the short and the load ideal, its wrongly corrected reading thus determines the fringing capacitance as $C_o=-g'/(\omega Z_0b')$.

\emph{Repairing data that were corrected with $\Gamma_O=1$.} Adding $C_o$ back in parallel replaces $y'$ by $y'+jx$ and leaves $g'$ unchanged. For your varactor it gives a capacitance of $149.7$ fF and a resistance of $-1.11\,\Omega$, which is still negative. The rotation and the shrinking have to be undone as well, by inverting Eq.~\eqref{eq:map}:
\begin{equation}
y=jx+(1-jx)\,y'.
\label{eq:repair}
\end{equation}
This needs neither the raw readings nor the error terms. Applied to the $y'$ of the wrong attempt, it returns $R=2.00\,\Omega$, $C=150.0$ fF and $Q=26.5$, in agreement with Eq.~\eqref{eq:right}.